**Equal sampling gives equal centroid shifts under rigid band bending**

The program tests whether a common bending potential $V$ can produce different Ga and As centroid shifts when both lines have the same normalized sampling weights. It builds spin-orbit doublets plane by plane for a depletion layer of width $W$ and electron escape depth $\lambda$, then measures their centroids numerically. It asserts that the difference $D=\Delta_{\rm Ga}-\Delta_{\rm As}$ vanishes for rigid bending and otherwise equals the difference of the sampling-weighted mean changes in local shifts, for two values of the surface bending. Further assertions cover the rigid shift of two compact model states, the symmetry argument, the effect of unequal escape depths and the common Fourier ratio for lines with Lorentzian tails. The output shows both centroids moving by −0.7413 eV under bending alone, and a difference of −0.1982 eV when the clean-surface shifts are lost. It also shows that a common local shift can leave $D=0$ while the bending is overestimated by 0.1415 eV. In a heavily doped, deeply probed case the centroid shifts agree but the peak shifts differ. The remaining lines size thermal, polar-surface, near-interface and patch effects for the stated inputs.

## Numerical verification

```python
"""Result under test: if Ga and As core lines sample the same places with the same
normalized weights, rigid band bending shifts both centroids equally; a difference
of centroid shifts equals the difference of the sampling-weighted mean changes in
local (bonding) shifts.
Symbols: V = upward band bending (eV), z = depth (nm), W = depletion width (nm),
escape = electron escape depth (nm), E = binding energy relative to flat-band line.
Negative shift = lower binding energy. Lines are spin-orbit doublets, 3:2 intensity.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import voigt_profile

# Rough typical inputs for n-type GaAs(110) and its 3d core lines
eps_r, lattice, mass = 12.9, 0.565, 0.067
donors, V_s, escape, temperature = 1e17, 0.75, 0.6, 300.0
split = {"Ga": 0.45, "As": 0.69}
binding = {"Ga": 19.0, "As": 41.0}
sigma, lorentz_hwhm = 0.15, 0.08
spacing = lattice / (2 * np.sqrt(2))
kT = sc.k * temperature / sc.e
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9


def width(Vs, n_cm3):
    return 1e9 * np.sqrt(2 * eps_r * sc.epsilon_0 * Vs / (sc.e * n_cm3 * 1e6))


def bending(z, Vs, W):
    return Vs * np.clip(1 - z / W, 0, None) ** 2


def mean_formula(Vs, W, lam):
    r = lam / W
    return Vs * (1 - 2 * r + 2 * r**2 * (1 - np.exp(-1 / r)))


def planes(lam):
    z = (np.arange(int(40 * lam / spacing) + 1) + 0.5) * spacing
    w = np.exp(-z / lam)
    return z, w / w.sum()


def spectrum(E, level, centers, weights, gamma=0.0):
    total = np.zeros_like(E)
    for offset, part in ((0.0, 0.6), (split[level], 0.4)):
        x = E[:, None] - np.asarray(centers)[None, :] - offset
        total += part * (voigt_profile(x, sigma, gamma) @ np.asarray(weights))
    return total


E = np.arange(-4, 4.0001, 0.005)


def centroid(I):
    return np.sum(E * I) / np.sum(I)


def peak(I):
    k = int(np.argmax(I))
    a, b, c = I[k - 1:k + 2]
    return E[k] + 0.5 * (E[1] - E[0]) * (a - c) / (a - 2 * b + c)


def line(level, V, w, local=(0.0, 0.0)):
    # The two halves of the first plane may carry different local shifts.
    centers = np.r_[-V[0] + local[0], -V[0] + local[1], -V[1:]]
    weights = np.r_[w[0] / 2, w[0] / 2, w[1:]]
    return spectrum(E, level, centers, weights)


W = width(V_s, donors)
field = 2 * V_s / W
z, w = planes(escape)
V = bending(z, V_s, W)
mean_V = mean_formula(V_s, W, escape)
N_c = 2 * (mass * sc.m_e * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5 / 1e6
fermi_gap = kT * np.log(N_c / donors)
print(f"Donor density {donors:.1e} cm^-3; relative permittivity {eps_r}")
print(f"Surface band bending {V_s:.3f} eV; temperature {temperature:.0f} K")
print(f"Lattice constant {lattice:.3f} nm; (110) plane spacing {spacing:.4f} nm")
print(f"Spin-orbit splitting Ga {split['Ga']:.2f}, As {split['As']:.2f} eV")
print(f"Gaussian standard deviation of lines {sigma:.2f} eV")
print(f"Depletion width {W:.2f} nm; surface field {field*10:.4f} MV/cm")
print(f"Escape depth {escape:.2f} nm; first-plane weight {w[0]:.4f}")
print(f"Bulk conduction edge above Fermi level {fermi_gap:.4f} eV")
print(f"Barrier = bending + this energy: {V_s+fermi_gap:.4f} eV")

# Rigid local shift: Schroedinger equation for two compact one-electron states
x = np.linspace(-12, 12, 2401)
h = x[1] - x[0]


def ground(level, extra):
    s = np.sqrt(2 * binding[level] / hartree)
    diagonal = 1 / h**2 - 0.5 * s * (s + 1) / np.cosh(x)**2 + extra
    return eigh_tridiagonal(diagonal, np.full(len(x) - 1, -0.5 / h**2),
                            eigvals_only=True, select="i", select_range=(0, 0))[0]


free = {c: ground(c, 0 * x) for c in split}
local_V = bending(escape, V_s, W)
profile = bending(escape + x * bohr, V_s, W) / hartree
moved = {c: (ground(c, profile) - free[c]) * hartree for c in split}
for c in split:
    assert abs(free[c] * hartree + binding[c]) < 0.02
    assert abs(moved[c] - local_V) < 2e-6
strong = []
for F in (0.01, 0.02):
    d = {c: ground(c, F * x) - free[c] for c in split}
    strong.append((d["Ga"] - d["As"]) * hartree)
assert abs(strong[1] / strong[0] - 4) < 0.1
F_unit = hartree / bohr
print(f"Model state binding energies {binding['Ga']:.0f} and {binding['As']:.0f} eV")
print(f"Local bending at one escape depth {local_V:.6f} eV")
print(f"Model state shifts {moved['Ga']:.6f} and {moved['As']:.6f} eV")
print(f"Their difference at real field {(moved['Ga']-moved['As'])*1e6:.3f} micro-eV")
print(f"Difference at {0.01*F_unit*10:.1f} MV/cm: {strong[0]*1e3:.3f} meV")
print(f"Factor on doubling that field {strong[1]/strong[0]:.3f}")

# Invariants of a tetrahedral site: none linear in field, one quadratic
group = []
for p in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(p)])
linear = np.mean([np.trace(R) for R in group])
quadratic = np.mean([(np.trace(R)**2 + np.trace(R @ R)) / 2 for R in group])
assert len(group) == 24 and abs(linear) < 1e-12 and abs(quadratic - 1) < 1e-12
print(f"Site invariants: linear {abs(linear):.0f}, quadratic {quadratic:.0f}")

# Four interface cases, with local shifts (eV) on the two halves of the first plane
clean = {"Ga": (0.3, 0.3), "As": (-0.4, -0.4)}
none = (0.0, 0.0)
cases = {
    "rigid only": clean,
    "surface shifts lost": {"Ga": none, "As": none},
    "lost + half Ga reacted": {"Ga": (-0.6, 0.0), "As": none},
    "common local shift": {"Ga": (-0.2, -0.2), "As": (-0.9, -0.9)},
}
print(f"Clean surface local shifts Ga {clean['Ga'][0]:+.2f}, As {clean['As'][0]:+.2f} eV")
print(f"Reacted Ga local shift {cases['lost + half Ga reacted']['Ga'][0]:+.2f} eV")
common = cases["common local shift"]["Ga"][0] - clean["Ga"][0]
print(f"Common first-plane local change {common:+.2f} eV")
print(f"Mean sampled bending, formula {mean_V:.4f} eV; plane sum {w@V:.4f} eV")


def case_shifts(after, Vs):
    bent = bending(z, Vs, width(Vs, donors))
    return {c: centroid(line(c, bent, w, after[c]))
            - centroid(line(c, 0 * z, w, clean[c])) for c in split}


D = {}
for name, after in cases.items():
    s = case_shifts(after, V_s)
    D[name] = s["Ga"] - s["As"]
    change = {c: np.mean(after[c]) - np.mean(clean[c]) for c in split}
    first_weight = 1 - np.exp(-spacing / escape)
    predicted = first_weight * (change["Ga"] - change["As"])
    assert abs(D[name] - predicted) < 1e-7
    for c in split:
        assert abs(s[c] + mean_V - first_weight * change[c]) < 1e-3
    weaker = case_shifts(after, 0.3)
    assert abs(weaker["Ga"] - weaker["As"] - D[name]) < 1e-7
    print(f"{name}: Ga {s['Ga']:+.4f}, As {s['As']:+.4f}, "
          f"Ga-As {D[name] + 0.0:+.4f} eV".replace("-0.0000", "+0.0000"))
    if name == "common local shift":
        print(f"Bending overestimated in that case by {-s['Ga']-mean_V:.4f} eV")
assert abs(D["rigid only"]) < 1e-7
assert abs(D["surface shifts lost"]) > 0.1

# Unequal escape depths: what bending can and cannot imitate
lam = {"Ga": 0.7, "As": 0.5}


def mismatch(n_cm3):
    Wn = width(V_s, n_cm3)
    out = {}
    for c in split:
        zc, wc = planes(lam[c])
        out[c] = centroid(line(c, bending(zc, V_s, Wn), wc)) \
            - centroid(line(c, 0 * zc, wc))
    exact = mean_formula(V_s, Wn, lam["As"]) - mean_formula(V_s, Wn, lam["Ga"])
    return out["Ga"] - out["As"], exact, 2 * V_s * (lam["Ga"] - lam["As"]) / Wn


print(f"Unequal escape depths: Ga {lam['Ga']:.2f}, As {lam['As']:.2f} nm")
for n in (donors, 1e19):
    found, exact, leading = mismatch(n)
    assert abs(found / exact - 1) < 0.03
    assert abs(leading / exact - 1) < 0.15
    print(f"At {n:.0e} cm^-3: Ga-As {found*1e3:.2f} meV (spectra), "
          f"{exact*1e3:.2f} (formula), {leading*1e3:.2f} (leading)")
target = abs(D["surface shifts lost"])
needed = brentq(lambda q: mean_formula(V_s, W, q) - mean_V + target, escape, 200)
print(f"Other escape depth needed to imitate {target:.4f} eV: {needed:.2f} nm")

# Strongly varying potential: equal centroids, unequal maxima, common transfer ratio
n_high, deep = 1e19, 2.0
W_high = width(V_s, n_high)
zh, wh = planes(deep)
Vh = bending(zh, V_s, W_high)
cs, ps = {}, {}
for c in split:
    before, after = line(c, 0 * zh, wh), line(c, Vh, wh)
    cs[c], ps[c] = centroid(after) - centroid(before), peak(after) - peak(before)
assert abs(cs["Ga"] - cs["As"]) < 1e-7
assert abs(ps["Ga"] - ps["As"]) > 0.005
print(f"Strong variation: {n_high:.0e} cm^-3, width {W_high:.2f} nm, escape {deep} nm")
print(f"Centroid shifts Ga {cs['Ga']:+.4f}, As {cs['As']:+.4f} eV")
print(f"Peak shifts Ga {ps['Ga']:+.4f}, As {ps['As']:+.4f} eV")
wide = np.arange(-100, 100.001, 0.04)
worst = 0.0
for c in split:
    I0 = spectrum(wide, c, [0.0], [1.0], lorentz_hwhm)
    I1 = spectrum(wide, c, -Vh, wh, lorentz_hwhm)
    for t in (1.0, 2.0, 4.0):
        phase = np.exp(-1j * t * wide)
        ratio = (I1 @ phase) / (I0 @ phase)
        worst = max(worst, abs(ratio - wh @ np.exp(1j * t * Vh)))
assert worst < 1e-4
print(f"Largest transfer-ratio error with Lorentzian tails {worst:.1e}")

# Sizes of neglected effects
curvature = 2 * V_s / W**2
mesh = np.linspace(0, 2 * W, 600)
guess = np.vstack([bending(mesh, V_s, W),
                   -field * np.clip(1 - mesh / W, 0, None)])
poisson = solve_bvp(
    lambda q, y: np.vstack([y[1], curvature * (1 - np.exp(-np.clip(y[0] / kT, -5, None)))]),
    lambda a, b: np.array([a[0] - V_s, b[0]]), mesh, guess, tol=1e-6, max_nodes=20000)
assert poisson.success
thermal_change = w @ poisson.sol(z)[0] - w @ V
assert abs(thermal_change) < 1e-3
print(f"Thermal depletion tail changes mean bending by {thermal_change*1e3:.3f} meV")
print(f"Donor density / conduction-band density of states {donors/N_c:.3f}")
print(f"Polar (001) surface: Ga-As plane offset gives {field*lattice/4*1e3:.2f} meV")
steep_height, steep_length = 0.3, 0.3
steep = {}
for c in split:
    zc, wc = planes(lam[c])
    steep[c] = -wc @ (steep_height * np.exp(-zc / steep_length))
print(f"Steep extra potential {steep_height} eV, decay {steep_length} nm,")
print(f"  with unequal escape depths gives Ga-As {1e3*(steep['Ga']-steep['As']):.1f} meV")
thickness, V_bare = 0.5, 0.45
patch = {}
for c in split:
    covered = np.exp(-thickness / lam[c])
    q = covered / (1 + covered)
    patch[c] = centroid(spectrum(E, c, [-V_s, -V_bare], [q, 1 - q])) \
        - centroid(spectrum(E, c, [0.0], [1.0]))
    assert abs(patch[c] + q * V_s + (1 - q) * V_bare) < 1e-7
print(f"Half covered by {thickness} nm metal; bending {V_s} covered, {V_bare} eV bare:")
print(f"  same unequal lengths in metal give Ga-As {1e3*(patch['Ga']-patch['As']):.1f} meV")
print("verified")
```

Output:

```
Donor density 1.0e+17 cm^-3; relative permittivity 12.9
Surface band bending 0.750 eV; temperature 300 K
Lattice constant 0.565 nm; (110) plane spacing 0.1998 nm
Spin-orbit splitting Ga 0.45, As 0.69 eV
Gaussian standard deviation of lines 0.15 eV
Depletion width 103.41 nm; surface field 0.1451 MV/cm
Escape depth 0.60 nm; first-plane weight 0.2832
Bulk conduction edge above Fermi level 0.0380 eV
Barrier = bending + this energy: 0.7880 eV
Model state binding energies 19 and 41 eV
Local bending at one escape depth 0.741322 eV
Model state shifts 0.741322 and 0.741322 eV
Their difference at real field 0.039 micro-eV
Difference at 51.4 MV/cm: -1.546 meV
Factor on doubling that field 4.006
Site invariants: linear 0, quadratic 1
Clean surface local shifts Ga +0.30, As -0.40 eV
Reacted Ga local shift -0.60 eV
Common first-plane local change -0.50 eV
Mean sampled bending, formula 0.7413 eV; plane sum 0.7413 eV
rigid only: Ga -0.7413, As -0.7413, Ga-As +0.0000 eV
surface shifts lost: Ga -0.8262, As -0.6280, Ga-As -0.1982 eV
lost + half Ga reacted: Ga -0.9112, As -0.6280, Ga-As -0.2832 eV
common local shift: Ga -0.8829, As -0.8829, Ga-As +0.0000 eV
Bending overestimated in that case by 0.1415 eV
Unequal escape depths: Ga 0.70, As 0.50 nm
At 1e+17 cm^-3: Ga-As 2.84 meV (spectra), 2.87 (formula), 2.90 (leading)
At 1e+19 cm^-3: Ga-As 25.37 meV (spectra), 25.64 (formula), 29.01 (leading)
Other escape depth needed to imitate 0.1982 eV: 17.07 nm
Strong variation: 1e+19 cm^-3, width 10.34 nm, escape 2.0 nm
Centroid shifts Ga -0.5155, As -0.5155 eV
Peak shifts Ga -0.5665, As -0.5925 eV
Largest transfer-ratio error with Lorentzian tails 1.1e-05
Thermal depletion tail changes mean bending by 0.153 meV
Donor density / conduction-band density of states 0.230
Polar (001) surface: Ga-As plane offset gives 2.05 meV
Steep extra potential 0.3 eV, decay 0.3 nm,
  with unequal escape depths gives Ga-As 21.1 meV
Half covered by 0.5 nm metal; bending 0.75 covered, 0.45 eV bare:
  same unequal lengths in metal give Ga-As -17.9 meV
verified
```
